\section*{Is (T*) triples scaling size consistent for unlike fragments?}

\section*{Question}

I compute interaction energies with explicitly correlated coupled cluster. The perturbative triples energy (T) has no F12 term of its own in my calculations, so I use the scaled form called (T*):
\[
E_{(\mathrm{T}^*)}=E_{(\mathrm T)}\,
\frac{E_{\text{MP2-F12}}}{E_{\text{MP2}}},
\]
where both MP2 energies are correlation energies in the same orbital basis. Each program run computes its own ratio and applies it.

I had taken this to be harmless. MP2, MP2-F12 and (T) are each size consistent, so a product and quotient of them should be size consistent too. For two identical molecules far apart I can find nothing wrong: the ratio of the pair equals that of one molecule. But for two different molecules the ratio of the complex agrees with neither fragment, even at a separation where they cannot interact. Does (T*) then still give zero interaction energy? If not, how large is the error, and what should I do about it?

\section*{Answer}

In general it does not. The argument in the question fails because sums, differences and fixed multiples of additive energies are additive, but their products and quotients in general are not. The differing ratio is not the whole story either, because the error also needs a second difference between the fragments.

\subsection*{Notation and assumptions}

For a system $X$ let $M_X$ be the MP2 correlation energy, $F_X$ the MP2-F12 correlation energy and $T_X$ the unscaled (T) energy. Define
\begin{equation}
r_X=\frac{F_X}{M_X},\qquad t_X=\frac{T_X}{M_X},\qquad
E^*_X=r_XT_X .
\end{equation}
The number $r_X$ is the scaling factor, and $t_X$ measures how important triples are relative to MP2 correlation. I take $M_X$ and $F_X$ to be negative, and $T_X$ to be negative or zero.

Let $A$ and $B$ be so far apart that they do not interact. I assume that the three unscaled energies are then additive:
\begin{equation}
M_{AB}=M_A+M_B,\qquad F_{AB}=F_A+F_B,\qquad T_{AB}=T_A+T_B .
\label{eq:add}
\end{equation}
This requires that the Hartree--Fock reference of the pair separates into those of the fragments, and that the F12 treatment is itself additive. If a closed-shell reference is pulled apart into open-shell fragments, the first condition fails, and that is a separate problem. The quantity in question is the defect
\begin{equation}
\Delta=E^*_{AB}-E^*_A-E^*_B ,
\end{equation}
which a size-consistent method makes zero.

\subsection*{The ratio of the pair is a weighted mean}

Insert $F_X=r_XM_X$ into the ratio of the pair:
\begin{equation}
r_{AB}=\frac{F_A+F_B}{M_A+M_B}
=\frac{r_AM_A+r_BM_B}{M_A+M_B}
=w_Ar_A+w_Br_B,\qquad w_X=\frac{M_X}{M_A+M_B}.
\label{eq:mean}
\end{equation}
The weights are positive, because both $M_X$ have the same sign, and they add up to one. Hence $r_{AB}$ lies between $r_A$ and $r_B$. Using $w_A-1=-w_B$ and $w_B-1=-w_A$,
\begin{align}
r_{AB}-r_A&=(w_A-1)r_A+w_Br_B=w_B(r_B-r_A),\label{eq:da}\\
r_{AB}-r_B&=w_Ar_A+(w_B-1)r_B=-w_A(r_B-r_A).\label{eq:db}
\end{align}
If the fragment ratios differ, the factor applied in the complex is larger than that of one separate calculation and smaller than that of the other. The question is whether the resulting changes in the scaled triples energy cancel.

\subsection*{The defect}

Additivity of $T$ gives $E^*_{AB}=r_{AB}(T_A+T_B)$, so
\begin{align}
\Delta&=(r_{AB}-r_A)T_A+(r_{AB}-r_B)T_B \label{eq:two}\\
&=(r_B-r_A)\,(w_BT_A-w_AT_B),
\end{align}
where the second line uses \eqref{eq:da} and \eqref{eq:db}. Now write $T_X=t_XM_X$. The two prefactors that appear are equal,
\begin{equation}
w_BM_A=w_AM_B=\frac{M_AM_B}{M_A+M_B},
\end{equation}
and therefore
\begin{equation}
\boxed{\;\Delta=\frac{M_AM_B}{M_A+M_B}\,(r_B-r_A)(t_A-t_B)\;}
\label{eq:main}
\end{equation}

The defect is a product of two differences. It vanishes if the fragments have the same $r$, and also if they have the same $t$. In the second case the ratio of the complex may differ from both fragment ratios, yet the two changes in \eqref{eq:two} cancel. Identical fragments satisfy both conditions, which is why your test with two equal molecules shows nothing. A differing ratio is thus necessary for the error but not sufficient.

The prefactor is negative. If the fragment with the larger $r$ has the smaller $t$, the product of differences is positive and $\Delta<0$: the complex is too low, and the molecules appear bound however far apart they are (a constant offset in the energy, not a force). If the larger $r$ goes with the larger $t$, the spurious energy is repulsive.

A limiting case shows how unphysical this is. Let $A$ have two correlated electrons, so that $T_A=0$ while $M_A\neq0$. Then \eqref{eq:two} becomes
\begin{equation}
\Delta=(r_{AB}-r_B)T_B .
\end{equation}
Unless $r_A=r_B$, a distant spectator without any triples energy changes the scaled triples energy assigned to $B$, merely by entering the average in \eqref{eq:mean}.

\subsection*{Many fragments, and why the energy still scales linearly}

For non-interacting fragments $i$ let $M=\sum_iM_i$ and $w_i=M_i/M$, and let a bar denote the mean with weights $w_i$. The ratio of the whole system is $\bar r$, its triples energy is $M\bar t$, and the separate scaled energies add up to $\sum_ir_it_iM_i=M\,\overline{rt}$. Hence
\begin{equation}
\Delta=M\left(\bar r\,\bar t-\overline{rt}\right)
=-M\,\mathrm{Cov}_w(r,t),
\label{eq:cov}
\end{equation}
where $\mathrm{Cov}_w(r,t)=\overline{rt}-\bar r\,\bar t$ is the weighted covariance. For two fragments it equals $w_Aw_B(r_A-r_B)(t_A-t_B)$, and \eqref{eq:main} is recovered.

Now take $N$ copies of the pair $A+B$. All of $M$, $F$ and $T$ are multiplied by $N$, the ratio does not change, and $E^*$ is multiplied by $N$. The defect relative to the isolated fragments is therefore $N\Delta$. So (T*) grows linearly with the number of copies and still does not separate into fragments. A test on copies of one and the same unit cannot reveal the fault.

\subsection*{A real case: two different Li$_2$ molecules}

Take two Li$_2$ molecules with chosen bond lengths of 2.7~\AA\ ($A$) and 5.0~\AA\ ($B$), placed 1000~\AA\ apart. All electrons are correlated, since a frozen core would leave two electrons per molecule and no triples. The orbital basis is 6-31G with one s and one p function added per atom. The MP2-F12 energy is a simplified one: the geminal, with fixed cusp amplitudes, is projected entirely onto the orbital basis plus a small complementary basis, so $F$ cannot fall below the MP2 doubles energy obtained in that combined basis with the occupied orbitals of the orbital basis, and the values of $r$ are not those of a standard MP2-F12 program. These are small-basis energies, far from the basis-set limit, and the size of the defect depends on the basis: in a complete one $F=M$, every $r$ equals 1, and the defect vanishes. The reference is closed-shell throughout, although unrestricted solutions lie lower, by about 0.8~m$E_\mathrm h$ for $A$ and 37~m$E_\mathrm h$ for $B$. The energies are therefore no accurate description of stretched Li$_2$, but the additivity test is unaffected, because the fragments and the pair use the same kind of reference.

\begin{center}
\begin{tabular}{lccc}
 & $A$ & $B$ & $AB$\\
\hline
$M$ ($E_\mathrm h$) & $-0.06266$ & $-0.06764$ & $-0.13030$\\
$F$ ($E_\mathrm h$) & $-0.08336$ & $-0.08739$ & $-0.17074$\\
$T$ ($\mu E_\mathrm h$) & $-193.94$ & $-956.94$ & $-1150.88$\\
$r$ & $1.3303$ & $1.2919$ & $1.3104$\\
$t$ & $0.00310$ & $0.01415$ & $0.00883$\\
$E^*$ ($\mu E_\mathrm h$) & $-258.00$ & $-1236.26$ & $-1508.07$
\end{tabular}
\end{center}

The column $AB$ comes from a calculation on the whole pair, not from adding the other two. The unscaled energies are additive to better than $10^{-3}\,\mu E_\mathrm h$. The scaled triples are not:
\begin{equation}
\Delta=-1508.07+258.00+1236.26=-13.81\ \mu E_\mathrm h .
\end{equation}
The fragment data alone predict the same value. The prefactor in \eqref{eq:main} is
\begin{equation}
\frac{(-0.06266)(-0.06764)}{-0.13030}\,E_\mathrm h=-0.03253\,E_\mathrm h ,
\end{equation}
and with the two differences
\begin{equation}
\Delta=(-0.03253\,E_\mathrm h)(-0.0384)(-0.01105)
=-13.8\ \mu E_\mathrm h .
\end{equation}
Molecule $A$ has the larger $r$ and the smaller $t$, so the sign is that of a spurious attraction. The defect is about 0.9\% of the scaled triples energy of the pair.

The MP2 and MP2-F12 energies use density fitting, whose largest error in $M$ among these three systems is $37.3\,\mu E_\mathrm h$. That is more than the defect itself, but it enters only through the ratios. An error of this size in $M$ alone changes a fragment ratio by less than 0.001, compared with a difference of 0.038 between the fragments. The fitting error in $F$ was not measured separately, so the last digits of $\Delta$ belong to this particular calculation. The comparison of the direct defect with \eqref{eq:main} is not affected, because the fitted energies of the pair equal the sums of those of the fragments to better than $10^{-3}\,\mu E_\mathrm h$. The accompanying numerical check carries out this comparison, and also checks \eqref{eq:cov} for the set $A,A,B$, there with energies summed from the fragment data rather than from a calculation on three molecules.

\subsection*{An example with larger triples energies}

The triples energies of Li$_2$ are small. For fragments with larger ones, take round model parameters that represent no particular molecules:
\begin{align}
A:&\quad M=-0.20\,E_\mathrm h,\quad r=1.20,\quad T=-0.010\,E_\mathrm h,\quad t=0.05,\\
B:&\quad M=-0.30\,E_\mathrm h,\quad r=1.30,\quad T=-0.006\,E_\mathrm h,\quad t=0.02.
\end{align}
The MP2-F12 energies are $-0.24$ and $-0.39\,E_\mathrm h$, so $r_{AB}=0.63/0.50=1.26$. From \eqref{eq:two},
\begin{align}
\Delta&=(1.26-1.20)(-0.010\,E_\mathrm h)+(1.26-1.30)(-0.006\,E_\mathrm h)\nonumber\\
&=-0.00060\,E_\mathrm h+0.00024\,E_\mathrm h=-0.00036\,E_\mathrm h ,
\end{align}
which is $-0.95$~kJ/mol. For a weakly bound complex an error of this size matters, and it does not decay with distance.

\subsection*{At finite distance}

When the fragments interact, $M$, $F$ and $T$ of the complex are no longer sums. Let $T_\mathrm{int}=T_{AB}-T_A-T_B$ be the unscaled triples contribution to the interaction energy. Replacing $T_{AB}$ by $T_\mathrm{int}+T_A+T_B$ gives
\begin{align}
E^*_\mathrm{int}&=r_{AB}T_{AB}-r_AT_A-r_BT_B\nonumber\\
&=r_{AB}T_\mathrm{int}+(r_{AB}-r_A)T_A+(r_{AB}-r_B)T_B .
\label{eq:int}
\end{align}
The first term is a scaled interaction contribution. The other two multiply the total triples energies of the fragments, which can be much larger than $T_\mathrm{int}$, so a small change of the ratio can matter.

This also concerns identical molecules. If both separate calculations give the same energies, the extra terms are $2(r_{AB}-r_A)T_A$. They vanish at large separation, so size consistency holds, but at finite distance $r_{AB}$ need not equal $r_A$, and the extra terms then contribute to the interaction energy.

Counterpoise correction does not remove the defect at large separation. Ghost functions centred on a distant partner leave the energies of a fragment unchanged, and with them $r_A$ and $r_B$.

\subsection*{What to do}

Use one common factor $s$ for the complex and for both fragments. Then
\begin{equation}
E^{(s)}_\mathrm{int}=s\,(T_{AB}-T_A-T_B)=s\,T_\mathrm{int},
\end{equation}
which vanishes at large separation because the unscaled triples are additive. A natural choice is $s=r_{AB}$, the ratio of the complex, which keeps the first term of \eqref{eq:int} and drops the other two. For the Li$_2$ pair this reduces the defect from $-13.8\,\mu E_\mathrm h$ to below $10^{-3}\,\mu E_\mathrm h$.

In practice this means taking the unscaled (T) energies from all outputs and applying the factor yourself. For a reaction energy, every species in the balance must receive the same $s$. If you compare total energies along a dissociation curve, keep $s$ fixed along the curve as well; otherwise its variation again multiplies the total triples energy.

A common factor restores consistency, but it does not show that the factor is accurate. The scaling rests on the assumption that (T) and the MP2 correlation energy have the same relative basis-set error, which nothing above derives. That the same factor also suits the difference $T_\mathrm{int}$ is a separate assumption. Two choices $s$ and $s'$ change the interaction energy by $(s-s')T_\mathrm{int}$, which shows how sensitive the result is to the factor, but is no estimate of its error. Unscaled (T) is also size consistent under the assumptions in \eqref{eq:add}; it simply leaves the basis-set error uncorrected.

\section*{Computed values}
The listing of the program is left out; the values it computed are these.
\begin{verbatim}
Li2 bond length A, B (angstrom): 2.7 5.0
Separation of the two molecules (angstrom): 1000.0
Slater exponent (1/bohr): 1.4; rms fit error (bohr): 0.0029
Largest density-fitting error in MP2 (microEh): 37.314
A: MP2 correlation energy (Eh): -0.06265886
A: MP2-F12 correlation energy (Eh): -0.08335553
A: united-basis MP2 doubles (Eh): -0.08821489
A: (T) energy (microEh): -193.9387
A: ratio r: 1.330307; t = T/M: 0.00309515
A: (T*) energy (microEh): -257.9981
B: MP2 correlation energy (Eh): -0.06764215
B: MP2-F12 correlation energy (Eh): -0.08738642
B: united-basis MP2 doubles (Eh): -0.09037849
B: (T) energy (microEh): -956.9393
B: ratio r: 1.291893; t = T/M: 0.01414709
B: (T*) energy (microEh): -1236.2633
AB: MP2 correlation energy (Eh): -0.13030100
AB: MP2-F12 correlation energy (Eh): -0.17074195
AB: united-basis MP2 doubles (Eh): -0.17859338
AB: (T) energy (microEh): -1150.8780
AB: ratio r: 1.310366; t = T/M: 0.00883246
AB: (T*) energy (microEh): -1508.0709
Weight of A in the pair ratio: 0.480878
Additivity residual MP2 (microEh): -0.000069
Additivity residual MP2-F12 (microEh): -0.000063
Additivity residual (T) (microEh): 0.000029
(T*) defect, supermolecule (microEh): -13.80957
(T*) defect, fragment formula (microEh): -13.80961
Defect with common factor (microEh): 0.000038
Defect for fragments A, A, B (microEh): -18.65058
Model A: M (Eh) -0.2, r 1.2, T (Eh) -0.01
Model B: M (Eh) -0.3, r 1.3, T (Eh) -0.006
Model F of A, B (Eh): -0.2400, -0.3900
Model t of A, B: 0.0500, 0.0200
Model pair ratio: 1.2600
Model (T*) of A, B, AB (Eh): -0.012000, -0.007800, -0.020160
Model defect (Eh): -0.000360
Model defect (kJ/mol): -0.9452
Model defect for 10 pairs (Eh): -0.003600
checks complete
\end{verbatim}
